# Why far-infrared absorption of a parabolic dot hides its electron number: test program

```python
# Result under test: N electrons in a parabolic dot absorb uniform light only at
# the bare frequency w0 (in a magnetic field: Om +- wc/2), whatever N and the
# repulsion; the total oscillator strength is N.  A non-parabolic wall breaks this.
# Symbols: w0 confinement energy, wc cyclotron energy, Om = sqrt(w0^2 + wc^2/4),
# ell = oscillator length for Om.  Energies in meV, lengths in nm.
# Method: configuration interaction in laboratory coordinates.  Initial states hold
# up to 'top' oscillator quanta, final states up to top+1 (opposite parity).
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy import constants as sc
from scipy.special import roots_genlaguerre, eval_laguerre

MEV = 1e-3 * sc.e
W0, MASS, EPS = 4.0, 0.067, 13.0        # rough typical values for a GaAs dot
WALL = 150.0                            # V = (m w0^2 r^2/2)(1 + r^2/WALL^2)
GAP, TESLA, KELVIN, WELL = 1500.0, 1.0, 4.2, 10.0
HB2M = sc.hbar**2 / (MASS * sc.m_e) / MEV * 1e18
COUL = sc.e**2 / (4 * np.pi * sc.epsilon_0 * EPS) / MEV * 1e9

# ---- orbitals and one-body operators (lengths in ell, momenta in hbar/ell)
NMAX, D = 8, 14
ORB = [(a, q - a) for q in range(NMAX + 1) for a in range(q + 1)]
M = len(ORB)
NX, NY = np.array(ORB).T
KEEP = NX * D + NY
low = np.diag(np.sqrt(np.arange(1, D)), 1)
x1d = (low + low.T) / np.sqrt(2)
p1d = 1j * (low.T - low) / np.sqrt(2)
one = np.eye(D)
X, Y = np.kron(x1d, one), np.kron(one, x1d)
PX, PY = np.kron(p1d, one), np.kron(one, p1d)
R2, P2 = X @ X + Y @ Y, PX @ PX + PY @ PY


def cut(op):
    return op[np.ix_(KEEP, KEEP)]


def hermite(x):
    """Oscillator functions without their Gaussian factor."""
    h = [np.full_like(x, np.pi**-0.25)]
    h.append(np.sqrt(2) * x * h[0])
    for n in range(1, NMAX):
        h.append(np.sqrt(2 / (n + 1)) * x * h[n] - np.sqrt(n / (n + 1)) * h[n - 1])
    return np.array(h)


def repulsion_integrals():
    """(ac|bd) of 1/r, with 1/r written as an integral over Gaussians."""
    s, w = np.polynomial.hermite.hermgauss(20)
    u, v = [g.ravel() for g in np.meshgrid(s, s)]
    weight = np.outer(w, w).ravel()
    size = NMAX + 1
    ix = (NX[:, None] * size + NX).ravel()
    iy = (NY[:, None] * size + NY).ravel()
    total, steps = np.zeros((M * M, M * M)), 12
    for k in range(steps):
        c = np.cos((k + 0.5) * np.pi / (2 * steps))
        h1, h2 = hermite((v + c * u) / np.sqrt(2)), hermite((v - c * u) / np.sqrt(2))
        left = (h1[:, None] * h1[None]).reshape(size**2, -1) * weight
        right = (h2[:, None] * h2[None]).reshape(size**2, -1)
        g = left @ right.T
        total += g[np.ix_(ix, ix)] * g[np.ix_(iy, iy)]
    total *= np.sqrt(2 / np.pi) * np.pi / (2 * steps)
    return total.reshape(M, M, M, M)


V = repulsion_integrals()


# ---- many-electron states: sorted tuples, spin-up orbital p, spin-down p + M
@lru_cache(None)
def sector(n, top):
    quanta = NX + NY

    def group(k):
        sets = [(c, int(sum(quanta[list(c)]))) for c in
                combinations([i for i in range(M) if quanta[i] <= top], k)]
        return [(c, q) for c, q in sets if q <= top]
    ups, downs = group((n + 1) // 2), (group(n // 2) if n > 1 else [((), 0)])
    return tuple(a + tuple(i + M for i in b) for a, qa in ups for b, qb in downs
                 if qa + qb <= top and (qa + qb - top) % 2 == 0)


def one_body(out, inn, op):
    groups = {}
    for side, dets in enumerate((out, inn)):
        for index, det in enumerate(dets):
            for i, p in enumerate(det):
                rest = det[:i] + det[i + 1:]
                groups.setdefault(rest, ([], []))[side].append((index, p, (-1)**i))
    mat = np.zeros((len(out), len(inn)), complex)
    for left, right in groups.values():
        if left and right:
            a, p, sa = np.array(left).T
            b, q, sb = np.array(right).T
            same_spin = (p // M)[:, None] == (q // M)[None]
            mat[np.ix_(a, b)] += np.outer(sa, sb) * op[np.ix_(p % M, q % M)] * same_spin
    return mat


@lru_cache(None)
def coulomb(n, top):
    dets, groups = sector(n, top), {}
    for index, det in enumerate(dets):
        for i, j in combinations(range(n), 2):
            rest = det[:i] + det[i + 1:j] + det[j + 1:]
            groups.setdefault(rest, []).append((index, det[i], det[j], (-1)**(i + j + 1)))
    mat = np.zeros((len(dets), len(dets)))
    for members in groups.values():
        a, p, q, sign = np.array(members).T
        po, qo, ps, qs = p % M, q % M, p // M, q // M
        pc, qc = po[:, None], qo[:, None]
        direct = V[pc, po[None], qc, qo[None]]
        direct = direct * (ps[:, None] == ps) * (qs[:, None] == qs)
        swapped = V[pc, qo[None], qc, po[None]]
        swapped = swapped * (ps[:, None] == qs) * (qs[:, None] == ps)
        mat[np.ix_(a, a)] += np.outer(sign, sign) * (direct - swapped)
    return mat


def dot(n, top, tesla=0.0, wall=False):
    wc = sc.hbar * sc.e * tesla / (MASS * sc.m_e) / MEV
    om = np.sqrt(W0**2 + wc**2 / 4)
    ell = np.sqrt(HB2M / om)
    c = wc / (2 * om)
    vx, vy = PX - c * Y, PY + c * X
    h = om / 2 * (vx @ vx + vy @ vy) + W0**2 / (2 * om) * R2
    if wall:
        h = h + W0**2 / (2 * om) * (ell / WALL)**2 * R2 @ R2
    s0, s1 = sector(n, top), sector(n, top + 1)
    h0 = one_body(s0, s0, cut(h)) + COUL / ell * coulomb(n, top)
    h1 = one_body(s1, s1, cut(h)) + COUL / ell * coulomb(n, top + 1)
    if tesla == 0:
        h0, h1 = h0.real, h1.real
    raise_op = (X - 1j * PX + 1j * (Y - 1j * PY)) / 2
    A = one_body(s1, s0, cut(raise_op))
    defect = abs(h1 @ A - A @ h0 - (om + wc / 2) * A).max()
    e0, v0 = np.linalg.eigh(h0)
    e1, v1 = np.linalg.eigh(h1)
    g = v0[:, 0]
    w = e1 - e0[0]
    f = np.zeros(len(w))
    for op in (X, Y):
        f += w / om * abs(v1.conj().T @ (one_body(s1, s0, cut(op)) @ g))**2
    r2 = (g.conj() @ one_body(s0, s0, cut(R2)) @ g).real * ell**2 / n
    kin = (g.conj() @ one_body(s0, s0, cut(P2)) @ g).real * om / 2 / n
    return dict(E=e0[0], w=w, f=f, r2=r2, kin=kin, defect=defect, om=om, wc=wc,
                rms=np.sqrt((f * w**2).sum() / f.sum()), size=len(s1))


def relative_levels(top):
    """Two electrons, relative motion only, zero angular momentum, singlet."""
    n = np.arange(top // 2 + 1)
    s, wt = roots_genlaguerre(len(n) + 2, -0.5)
    L = np.array([eval_laguerre(k, s) for k in n])
    ell = np.sqrt(HB2M / W0)
    h = np.diag(W0 * (2 * n + 1.0)) + COUL / ell / np.sqrt(2) * (L * wt) @ L.T
    e, v = np.linalg.eigh(h)
    u2 = np.diag(2 * n + 1.0) - np.diag(n[1:], 1) - np.diag(n[1:], -1)
    return e, abs(v[:, 1] @ u2 @ v[:, 0])


ell0 = np.sqrt(HB2M / W0)
print(f"confinement energy {W0:.3f} meV = {W0*MEV/sc.h/1e12:.4f} THz")
print(f"mass {MASS} electron masses, dielectric constant {EPS}")
print(f"oscillator length {ell0:.3f} nm, repulsion scale {COUL/ell0:.3f} meV")

TOP = {1: 6, 2: 6, 3: 7, 4: 6}
print("PARABOLIC DOT, no magnetic field")
plain, previous = {}, 0.0
for n, top in TOP.items():
    r, coarse = dot(n, top), dot(n, top - 2)
    plain[n] = r
    off = r["f"][abs(r["w"] - W0) > 1e-6].sum()
    mean = (r["f"] * r["w"]).sum() / r["f"].sum()
    assert r["w"][0] > 0                      # the initial state is the ground state
    assert r["defect"] < 1e-8                 # ladder relation, all states at once
    assert abs(off) < 1e-8 and abs(r["f"].sum() - n) < 1e-8
    assert abs(mean - W0) < 1e-8
    print(f"N={n}: energy {r['E']:.3f} meV (shift from smaller basis "
          f"{r['E']-coarse['E']:.3f} meV), addition energy {r['E']-previous:.3f} meV")
    print(f"     line {mean:.6f} meV, total strength {r['f'].sum():.6f}, "
          f"off-line strength {abs(off):.0e}, final levels {r['size']}")
    previous = r["E"]
print(f"largest ladder-relation error {max(r['defect'] for r in plain.values()):.0e} meV")

same, _ = relative_levels(TOP[2])
fine, breathing = relative_levels(80)
assert abs(W0 + same[0] - plain[2]["E"]) < 1e-8
mode = fine[1] - fine[0]
assert mode < 1.97 * W0 and breathing > 0.1
print(f"N=2 energy, centre of mass + relative, same basis {W0+same[0]:.3f} meV")
print(f"N=2 energy, centre of mass + relative, large basis {W0+fine[0]:.3f} meV")
print(f"N=2 relative breathing mode {mode:.3f} meV; without repulsion {2*W0:.3f} meV")

print(f"PARABOLIC DOT at {TESLA} T")
for n, top in ((2, 6), (3, 5)):
    r = dot(n, top, tesla=TESLA)
    assert r["defect"] < 1e-8
    lines = [r["om"] - r["wc"] / 2, r["om"] + r["wc"] / 2]
    parts = [r["f"][abs(r["w"] - e) < 1e-6].sum() for e in lines]
    for e, part in zip(lines, parts):
        assert abs(part - n * e / (2 * r["om"])) < 1e-7
    assert abs(r["f"].sum() - sum(parts)) < 1e-7
    print(f"N={n}: lines {lines[0]:.4f} and {lines[1]:.4f} meV, "
          f"strengths {parts[0]:.4f} and {parts[1]:.4f}")
print(f"cyclotron energy {r['wc']:.4f} meV")

print(f"STIFFER WALL, length L = {WALL} nm, no magnetic field")
rms = []
for n, top in TOP.items():
    r, coarse = dot(n, top, wall=True), dot(n, top - 2, wall=True)
    law = W0 * np.sqrt(1 + 4 * r["r2"] / WALL**2)
    # tolerance: the wall term couples to quanta beyond the finite basis
    assert abs((r["rms"] / law)**2 - 1) < 0.015
    assert r["w"][0] > 0 and r["defect"] > 0.01
    share = np.cumsum(r["f"]) / r["f"].sum()
    lo, hi = [r["w"][np.searchsorted(share, q)] for q in (0.05, 0.95)]
    rms.append(r["rms"])
    print(f"N={n}: rms line energy {r['rms']:.3f} meV (basis shift "
          f"{r['rms']-coarse['rms']:.3f}), from cloud size {law:.3f} meV")
    print(f"     rms radius {np.sqrt(r['r2']):.2f} nm, "
          f"5%-95% of strength {lo:.3f} to {hi:.3f} meV")
assert all(b > a for a, b in zip(rms, rms[1:]))

print("OTHER NEGLECTED EFFECTS")
kinetic = W0 / 2 * P2
bent = np.linalg.eigvalsh(cut(W0 / 2 * (P2 + R2) - kinetic @ kinetic / GAP))
shift = bent[1] - bent[0] - W0
guess = {n: -2 * plain[n]["kin"] / GAP * W0 for n in (1, 4)}
assert abs(shift / guess[1] - 1) < 0.05
print(f"band gap used {GAP:.0f} meV (rough)")
print(f"non-parabolic band, in-plane kinetic energy only, N=1: diagonalized {shift:.4f}, estimate {guess[1]:.4f} meV")
print(f"non-parabolic band, in-plane kinetic energy only, N=4: estimate {guess[4]:.4f} meV")
wavelength = sc.h * sc.c / (W0 * MEV) / np.sqrt(EPS) * 1e9
kr = 2 * np.pi * np.sqrt(plain[4]["r2"]) / wavelength
print(f"light wavelength in the crystal {wavelength:.0f} nm")
print(f"N=4 rms radius {np.sqrt(plain[4]['r2']):.2f} nm, wavenumber x radius {kr:.1e}")
print(f"thermal energy at {KELVIN} K {sc.k*KELVIN/MEV:.3f} meV")
print(f"vertical excitation, hard {WELL:.0f} nm well "
      f"{1.5*np.pi**2*HB2M/WELL**2:.0f} meV")
print("tests ok")
```

It prints:

```
confinement energy 4.000 meV = 0.9672 THz
mass 0.067 electron masses, dielectric constant 13.0
oscillator length 16.862 nm, repulsion scale 6.569 meV
PARABOLIC DOT, no magnetic field
N=1: energy 4.000 meV (shift from smaller basis 0.000 meV), addition energy 4.000 meV
     line 4.000000 meV, total strength 1.000000, off-line strength 0e+00, final levels 20
N=2: energy 13.999 meV (shift from smaller basis -0.035 meV), addition energy 9.999 meV
     line 4.000000 meV, total strength 2.000000, off-line strength 4e-29, final levels 200
N=3: energy 30.329 meV (shift from smaller basis -0.094 meV), addition energy 16.330 meV
     line 4.000000 meV, total strength 3.000000, off-line strength 2e-28, final levels 896
N=4: energy 50.473 meV (shift from smaller basis -1.331 meV), addition energy 20.144 meV
     line 4.000000 meV, total strength 4.000000, off-line strength 8e-27, final levels 864
largest ladder-relation error 5e-14 meV
N=2 energy, centre of mass + relative, same basis 13.999 meV
N=2 energy, centre of mass + relative, large basis 13.931 meV
N=2 relative breathing mode 7.290 meV; without repulsion 8.000 meV
PARABOLIC DOT at 1.0 T
N=2: lines 3.2283 and 4.9562 meV, strengths 0.7889 and 1.2111
N=3: lines 3.2283 and 4.9562 meV, strengths 1.1833 and 1.8167
cyclotron energy 1.7279 meV
STIFFER WALL, length L = 150.0 nm, no magnetic field
N=1: rms line energy 4.098 meV (basis shift -0.000), from cloud size 4.098 meV
     rms radius 16.66 nm, 5%-95% of strength 4.097 to 4.097 meV
N=2: rms line energy 4.142 meV (basis shift -0.002), from cloud size 4.142 meV
     rms radius 20.18 nm, 5%-95% of strength 4.140 to 4.140 meV
N=3: rms line energy 4.198 meV (basis shift -0.010), from cloud size 4.196 meV
     rms radius 23.75 nm, 5%-95% of strength 4.163 to 4.225 meV
N=4: rms line energy 4.261 meV (basis shift 0.021), from cloud size 4.231 meV
     rms radius 25.88 nm, 5%-95% of strength 4.230 to 4.230 meV
OTHER NEGLECTED EFFECTS
band gap used 1500 meV (rough)
non-parabolic band, in-plane kinetic energy only, N=1: diagonalized -0.0107, estimate -0.0107 meV
non-parabolic band, in-plane kinetic energy only, N=4: estimate -0.0119 meV
light wavelength in the crystal 85968 nm
N=4 rms radius 26.35 nm, wavenumber x radius 1.9e-03
thermal energy at 4.2 K 0.362 meV
vertical excitation, hard 10 nm well 168 meV
tests ok
```
